# Why a More Strongly Absorbing Metal-Oxide Resist Can Be Slower: test program

```python
"""
Result under test: the EUV dose that makes a metal-oxide resist insoluble is
  E = h nu * rho / (alpha Y p) * exp(alpha L) * (-ln(1 - x)),
  x = (a + sqrt(a^2 + 4 a / K)) / 2,
  a = (1 - w) / (1 - w^(f-1)),  w = (1 - G)^(1/f),
so greater absorption alone does not guarantee a faster resist.
alpha: absorption coefficient (1/nm); L: film thickness (nm)
Y: usable electrons per absorbed photon; p: cleavage probability per electron
rho: ligands per nm^3; f: ligands per cluster; K: dimensionless bake strength
x: cleaved share of ligands; a: condensed share of all ligand sites
G: share of clusters in the insoluble network at the film bottom
Doses are incident doses in mJ/cm^2.
The stochastic simulation uses the elementary events, not the dose formula.
"""
from typing import NamedTuple
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components


class Resist(NamedTuple):
    alpha: float
    electrons: float
    cleavage: float
    bake: float


WAVELENGTH_NM = 13.5
THICKNESS = 22.0
LIGANDS = 12
LIGAND_DENSITY = 6.0
TARGET = 0.5
A = Resist(alpha=0.012, electrons=5.0, cleavage=0.6, bake=30.0)
B = Resist(alpha=0.020, electrons=4.0, cleavage=0.5, bake=5.0)

photon_joule = const.h * const.c / (WAVELENGTH_NM * 1e-9)
photon_ev = photon_joule / const.e
# 1 mJ/cm^2 = 10 J/m^2 and 1 nm^2 = 1e-18 m^2
photons_per_dose = 10.0 * 1e-18 / photon_joule
rng = np.random.default_rng(20)


# ---------- derived formulas ----------
def links_needed(gel_share):
    w = (1 - gel_share) ** (1 / LIGANDS)
    return (1 - w) / (1 - w ** (LIGANDS - 1))


def cleaved_needed(link, bake):
    return (link + np.sqrt(link**2 + 4 * link / bake)) / 2


def dose_for_cleavage(resist, cleaved):
    hits_per_ligand = -np.log(1 - cleaved)
    rate = resist.alpha * resist.electrons * resist.cleavage
    return (hits_per_ligand * LIGAND_DENSITY * np.exp(resist.alpha * THICKNESS)
            / (rate * photons_per_dose))


def dose_needed(resist, link):
    return dose_for_cleavage(resist, cleaved_needed(link, resist.bake))


# ---------- simulation from elementary events ----------
def largest_share(first, second, clusters):
    graph = coo_matrix((np.ones(len(first), dtype=np.int8), (first, second)),
                       shape=(clusters, clusters))
    labels = connected_components(graph, directed=False)[1]
    return np.bincount(labels).max() / clusters


CLUSTERS = 300_000
SITES = CLUSTERS * LIGANDS


def condense(active_sites, bake):
    """Random pair reactions during unit bake time, then network search."""
    counts = np.arange(len(active_sites), 1, -2, dtype=float)
    rates = bake * counts * (counts - 1) / (2 * SITES)
    times = np.cumsum(rng.exponential(1 / rates))
    events = int(np.count_nonzero(times <= 1.0))
    order = rng.permutation(active_sites) // LIGANDS
    return largest_share(order[:events], order[events:2 * events], CLUSTERS)


def simulate(resist, dose):
    """Insoluble share of mixed clusters exposed like the lowest 0.2 nm."""
    layer, bottom_layers = 0.02, 10
    volume = SITES / LIGAND_DENSITY
    area = volume / (layer * bottom_layers)
    photons = rng.poisson(dose * photons_per_dose * area)
    layers = round(THICKNESS / layer)
    absorbed_bottom = 0
    for index in range(layers):
        absorbed = rng.binomial(photons, resist.alpha * layer)
        photons -= absorbed
        if index >= layers - bottom_layers:
            absorbed_bottom += absorbed
    electrons = rng.poisson(resist.electrons * absorbed_bottom)
    hits = rng.binomial(electrons, resist.cleavage)
    cleaved = np.unique(rng.integers(0, SITES, hits))
    return condense(cleaved, resist.bake)


link = links_needed(TARGET)
link_onset = 1 / (LIGANDS - 1)
dose_a, dose_b = dose_needed(A, link), dose_needed(B, link)
onset_a, onset_b = dose_needed(A, link_onset), dose_needed(B, link_onset)

# Predicted doses must give the target insoluble share in the simulation.
sim_a, sim_b = simulate(A, dose_a), simulate(B, dose_b)
assert abs(sim_a - TARGET) < 0.03
assert abs(sim_b - TARGET) < 0.03
# Another target share, and the gel point as the limit of a vanishing share.
assert abs(simulate(A, dose_needed(A, links_needed(0.3))) - 0.3) < 0.03
assert abs(links_needed(1e-6) - link_onset) < 1e-6
assert simulate(A, 0.85 * onset_a) < 0.03
assert simulate(A, 1.15 * onset_a) > 0.10

# The stronger absorber is the slower resist: at the dose of A, no network
# forms at its film bottom.
sim_b_at_a = simulate(B, dose_a)
assert B.alpha > A.alpha and dose_b > dose_a and sim_b_at_a < 0.03

# Absorption of B combined with the chemistry of A, then one weakness each.
variants = {
    "no weakness": A._replace(alpha=B.alpha),
    "lower electron yield": A._replace(alpha=B.alpha, electrons=B.electrons),
    "lower cleavage": A._replace(alpha=B.alpha, cleavage=B.cleavage),
    "weaker condensation": A._replace(alpha=B.alpha, bake=B.bake),
}
variant_rows = []
for name, resist in variants.items():
    predicted = dose_needed(resist, link)
    share = simulate(resist, dose_a)
    assert (share > TARGET) == (predicted < dose_a)
    variant_rows.append((name, predicted, share))

# Below the minimum bake strength even complete cleavage is not enough.
bake_min = link / (1 - link)
all_sites = np.arange(SITES)
sim_full = condense(all_sites, bake_min)
assert abs(sim_full - TARGET) < 0.03
assert condense(all_sites, 0.9 * bake_min) < TARGET - 0.03

# Best absorption at fixed chemistry, and starvation of the bottom beyond it.
best = minimize_scalar(lambda al: dose_needed(A._replace(alpha=al), link),
                       bounds=(0.005, 0.2), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x * THICKNESS - 1) < 1e-3
sim_best = simulate(A._replace(alpha=best.x), best.fun)
sim_over = simulate(A._replace(alpha=0.12), best.fun)
assert abs(sim_best - TARGET) < 0.03 and sim_over < 0.03

# Separate factors in the dose ratio, each from changing one property of A.
factor_abs = dose_needed(A._replace(alpha=B.alpha), link) / dose_a
factor_el = dose_needed(A._replace(electrons=B.electrons), link) / dose_a
factor_cl = dose_needed(A._replace(cleavage=B.cleavage), link) / dose_a
factor_co = dose_needed(A._replace(bake=B.bake), link) / dose_a
ratio = dose_b / dose_a
assert abs(factor_abs * factor_el * factor_cl * factor_co / ratio - 1) < 1e-12
tie_product = B.electrons * B.cleavage * ratio
tied_b = B._replace(electrons=tie_product / B.cleavage)
assert abs(simulate(tied_b, dose_a) - TARGET) < 0.03

# ---------- neglected effects: loops and immobile partners ----------
SIDE = 48
numbers = np.arange(SIDE**3).reshape(SIDE, SIDE, SIDE)
# Half of the twelve fcc neighbours, written in primitive coordinates
shifts = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, -1, 0), (1, 0, -1), (0, 1, -1)]
start = np.tile(numbers.ravel(), len(shifts))
end = np.concatenate([np.roll(numbers, s, axis=(0, 1, 2)).ravel()
                      for s in shifts])


def lattice_links_needed():
    draw = rng.random(len(start))
    low, high = 0.09, 0.20
    for _ in range(13):
        middle = (low + high) / 2
        kept = draw < middle
        if largest_share(start[kept], end[kept], SIDE**3) < TARGET:
            low = middle
        else:
            high = middle
    return (low + high) / 2


link_lattice = np.mean([lattice_links_needed() for _ in range(3)])
assert link_lattice > link
loop_a, loop_b = dose_needed(A, link_lattice), dose_needed(B, link_lattice)


def frozen_cleaved(resist):
    """Each site can react only with the one site that faces it."""
    return np.sqrt(link_lattice / (1 - np.exp(-resist.bake)))


frozen_a = dose_for_cleavage(A, frozen_cleaved(A))
frozen_b = dose_for_cleavage(B, frozen_cleaved(B))
frozen_shares = []
for resist in (A, B):
    x_frozen = frozen_cleaved(resist)
    facing = ((rng.random(len(start)) < x_frozen)
              & (rng.random(len(start)) < x_frozen))
    reacted = facing & (rng.exponential(1 / resist.bake, len(start)) < 1)
    frozen_shares.append(largest_share(start[reacted], end[reacted], SIDE**3))
assert max(abs(s - TARGET) for s in frozen_shares) < 0.08
assert frozen_b > frozen_a

# ---------- printed numbers ----------
print(f"Wavelength {WAVELENGTH_NM} nm, photon energy {photon_ev:.2f} eV")
print(f"Incident photons per nm^2 at 1 mJ/cm^2: {photons_per_dose:.4f}")
print(f"Film thickness {THICKNESS:.0f} nm, ligands per cluster {LIGANDS}")
print(f"Ligand density {LIGAND_DENSITY:.1f} per nm^3, target share {TARGET}")
print(f"Linked site share needed: {link:.4f}; at gel point {link_onset:.4f}")
print(f"Minimum bake strength for target: {bake_min:.4f}")
print(f"Simulated share there, all ligands cleaved: {sim_full:.3f}")
for name, r, dose, onset, sim in (("A", A, dose_a, onset_a, sim_a),
                                  ("B", B, dose_b, onset_b, sim_b)):
    x = cleaved_needed(link, r.bake)
    density = (r.alpha * dose * photons_per_dose
               * np.exp(-r.alpha * THICKNESS))
    photons_cube = density * 5**3
    print(f"{name}: absorption {1e3 * r.alpha:.0f} per um, Y {r.electrons:.0f}, "
          f"p {r.cleavage:.1f}, K {r.bake:.0f}")
    print(f"{name}: alpha L {r.alpha * THICKNESS:.3f}, absorbed share of light "
          f"{1 - np.exp(-r.alpha * THICKNESS):.3f}")
    print(f"{name}: photon energy per usable electron "
          f"{photon_ev / r.electrons:.1f} eV")
    print(f"{name}: initial cleavages per absorbed photon "
          f"{r.electrons * r.cleavage:.2f}")
    print(f"{name}: cleaved share needed {x:.4f}, hits per ligand "
          f"{-np.log(1 - x):.4f}")
    print(f"{name}: condensed share of cleaved sites {link / x:.3f}")
    print(f"{name}: absorbed photons at bottom {density:.3f} per nm^3")
    print(f"{name}: gel-point dose {onset:.1f}, target dose {dose:.1f} mJ/cm^2")
    print(f"{name}: simulated insoluble bottom share at target dose {sim:.3f}")
    print(f"{name}: photon noise in 5 nm cube at bottom-plane density "
          f"{100 / np.sqrt(photons_cube):.1f} % ({photons_cube:.0f} photons)")
    print(f"{name}: absorption loss if ligands carry 20 % of it: "
          f"{100 * 0.20 * x:.1f} %")
print(f"Dose ratio B/A: {ratio:.3f}")
print(f"Factors: absorption {factor_abs:.3f}, electron yield {factor_el:.3f}")
print(f"Factors: cleavage {factor_cl:.3f}, condensation {factor_co:.3f}")
print(f"Simulated bottom share of B at target dose of A: {sim_b_at_a:.4f}")
print(f"Product Y p that B needs to tie with A: {tie_product:.2f}")
print("A with absorption of B (mJ/cm^2; bottom share at target dose of A):")
for name, predicted, share in variant_rows:
    print(f"  {name}: dose {predicted:.1f}, simulated share {share:.3f}")
print(f"Best absorption, chemistry of A: {1e3 * best.x:.1f} per um, "
      f"dose {best.fun:.1f} mJ/cm^2")
print(f"Simulated bottom share at that dose: {sim_best:.3f}; "
      f"with 120 per um: {sim_over:.4f}")
print(f"Linked share needed on fcc lattice with loops: {link_lattice:.4f}")
print(f"Doses with loops: A {loop_a:.1f}, B {loop_b:.1f} mJ/cm^2, "
      f"ratio {loop_b / loop_a:.3f}")
print(f"Doses, immobile partners: A {frozen_a:.0f}, B {frozen_b:.0f} mJ/cm^2, "
      f"ratio {frozen_b / frozen_a:.3f}")
print(f"Cleaved share, immobile partners: A {frozen_cleaved(A):.3f}, "
      f"B {frozen_cleaved(B):.3f}")
index_step = 0.05
reflected_amplitude = index_step / (2 - index_step)
print(f"Standing-wave change at substrate, index step {index_step}: up to about "
      f"{100 * 2 * reflected_amplitude:.1f} %")
print("verified")
```

Running it gives:

```
Wavelength 13.5 nm, photon energy 91.84 eV
Incident photons per nm^2 at 1 mJ/cm^2: 0.6796
Film thickness 22 nm, ligands per cluster 12
Ligand density 6.0 per nm^3, target share 0.5
Linked site share needed: 0.1193; at gel point 0.0909
Minimum bake strength for target: 0.1355
Simulated share there, all ligands cleaved: 0.500
A: absorption 12 per um, Y 5, p 0.6, K 30
A: alpha L 0.264, absorbed share of light 0.232
A: photon energy per usable electron 18.4 eV
A: initial cleavages per absorbed photon 3.00
A: cleaved share needed 0.1465, hits per ligand 0.1584
A: condensed share of cleaved sites 0.815
A: absorbed photons at bottom 0.317 per nm^3
A: gel-point dose 39.7, target dose 50.6 mJ/cm^2
A: simulated insoluble bottom share at target dose 0.498
A: photon noise in 5 nm cube at bottom-plane density 15.9 % (40 photons)
A: absorption loss if ligands carry 20 % of it: 2.9 %
B: absorption 20 per um, Y 4, p 0.5, K 5
B: alpha L 0.440, absorbed share of light 0.356
B: photon energy per usable electron 23.0 eV
B: initial cleavages per absorbed photon 2.00
B: cleaved share needed 0.2253, hits per ligand 0.2553
B: condensed share of cleaved sites 0.530
B: absorbed photons at bottom 0.766 per nm^3
B: gel-point dose 71.3, target dose 87.5 mJ/cm^2
B: simulated insoluble bottom share at target dose 0.500
B: photon noise in 5 nm cube at bottom-plane density 10.2 % (96 photons)
B: absorption loss if ligands carry 20 % of it: 4.5 %
Dose ratio B/A: 1.729
Factors: absorption 0.715, electron yield 1.250
Factors: cleavage 1.200, condensation 1.611
Simulated bottom share of B at target dose of A: 0.0002
Product Y p that B needs to tie with A: 3.46
A with absorption of B (mJ/cm^2; bottom share at target dose of A):
  no weakness: dose 36.2, simulated share 0.828
  lower electron yield: dose 45.2, simulated share 0.649
  lower cleavage: dose 43.4, simulated share 0.692
  weaker condensation: dose 58.3, simulated share 0.200
Best absorption, chemistry of A: 45.5 per um, dose 27.9 mJ/cm^2
Simulated bottom share at that dose: 0.506; with 120 per um: 0.0001
Linked share needed on fcc lattice with loops: 0.1310
Doses with loops: A 55.1, B 94.1 mJ/cm^2, ratio 1.707
Doses, immobile partners: A 144, B 155 mJ/cm^2, ratio 1.078
Cleaved share, immobile partners: A 0.362, B 0.363
Standing-wave change at substrate, index step 0.05: up to about 5.1 %
verified
```
